**Question.** The correlation energy in the random-phase approximation is an integral over frequency. Along the imaginary frequency axis it is said to need ten to twenty quadrature points, along the real axis thousands. Why does the same energy cost so differently on the two contours, what fixes the number of points on each, and when do those numbers hold?

**Answer.**

A quadrature rule samples a function at a finite spacing. The trapezoid rule on a whole line converges exponentially if the function is analytic in a strip of fixed width around the line and integrable throughout that strip. The Gauss rule on an interval does so if the function is analytic in a neighbourhood of the interval. For the trapezoid rule the exponent is 2π times the distance to the nearest singularity divided by the spacing, and an endpoint of the contour adds terms in powers of the step. The RPA integrand has all its poles and branch cuts on the real frequency axis. The imaginary axis is as far from them as a ray from the origin can be. A contour just above the real axis passes them at the distance η, the broadening, and η cannot be made large without changing the answer.

**The integrand and its singularities**

Atomic units are used in the algebra. The system is closed-shell, the orbitals are real, the basis is finite, and the approximation is direct RPA, without exchange in the response. The index n labels occupied–virtual pairs ia with orbital gaps Δₙ > 0, and Δ without an index is the diagonal matrix of gaps. The pair densities are φₙ, and Kₘₙ = (ia|jb) is their Coulomb matrix. It is real, symmetric and positive semidefinite because the Coulomb kernel is, so K = LLᵀ with a real L. The starting point is

E_c = (1/2π) ∫₀^∞ dω F(iω),  F(z) = Tr[ln(1 − χ₀(z)v) + χ₀(z)v].  (1)

Off the real axis each pair enters χ₀ with 2[1/(z−Δₙ) − 1/(z+Δₙ)] = −4Δₙ/(Δₙ²−z²), the leading 2 counting spin. With D = diag(4Δₙ/(Δₙ²−z²)), −χ₀ = Σₙ φₙDₙφₙ, and cyclic invariance of the trace gives Tr(−χ₀v)ᵐ = Tr(DK)ᵐ = Tr(LᵀDL)ᵐ for every power m. Therefore

F(z) = Tr[ln(1+Π) − Π] = Σ_λ [ln(1+λ) − λ],  Π = LᵀDL,  (2)

where λ runs over the eigenvalues of Π. F is dimensionless.

The determinant factorizes. First det(1+LᵀDL) = det(1+DK). Pulling out the denominators gives det(Δ² − z² + 4ΔK)/det(Δ² − z²). The similarity transformation X → Δ^(−½)XΔ^(½) leaves diagonal matrices alone and turns ΔK into the symmetric matrix W = Δ^½KΔ^½. Call Ωₙ² the eigenvalues of Δ² + 4W; the Ωₙ are the RPA excitation energies. With Tr Π = ΣDₙKₙₙ,

F(z) = Σₙ [ ln((Ωₙ²−z²)/(Δₙ²−z²)) − 4ΔₙKₙₙ/(Δₙ²−z²) ].  (3)

Both sets are sorted in increasing order. Since W is positive semidefinite, the min–max principle gives Ωₙ ≥ Δₙ.

Equality of determinants fixes the logarithm only up to a multiple of 2πi, so the branch needs an argument. A principal logarithm in (3) is singular where its argument is −t with t ≥ 0 or infinite. Solving (Ω²−z²) = −t(Δ²−z²) gives z² = (Ω²+tΔ²)/(1+t), which is real and lies between Δ² and Ω². So (3) is analytic except on the real segments Δₙ ≤ |z| ≤ Ωₙ, which carry the cuts and, at their inner ends, the poles. In (2), take z in the open first quadrant. There Im z² > 0, so Im Dₙ > 0. An eigenvalue with unit eigenvector y is λ = (Ly)†D(Ly), whose imaginary part is positive unless Ly = 0, and then λ = 0. So 1+λ never meets the negative axis and the sum of principal logarithms in (2) is continuous. The two expressions differ by 2πi times a continuous integer, and both are real on the imaginary axis, so the integer is zero. From (3), F(−z) = F(z) and F(z*) = F(z)*.

Three properties on the imaginary axis are used below. There Dₙ = 4Δₙ/(Δₙ²+ω²) > 0, so Π is positive semidefinite, and −λ²/2 ≤ ln(1+λ) − λ ≤ 0 gives F(iω) ≤ 0. Next, Jacobi's formula d ln det X = Tr(X⁻¹dX) gives

dF(iω)/dω = Tr[((1+Π)⁻¹ − 1)Π′] = Tr[(1+Π)⁻¹Π · (−Π′)] ≥ 0,

because every Dₙ decreases with ω, so −Π′ is positive semidefinite, and the trace of a product of two positive semidefinite matrices is non-negative. Hence |F(iω)| ≤ |F(0)|. Finally Dₙ ≤ 4Δₙ/ω² gives

|F(iω)| ≤ ½ Tr Π² = ½ Σₘₙ DₘDₙKₘₙ² ≤ |c|/ω⁴,  c = −8 Tr W² = −8 Σₘₙ ΔₘΔₙKₘₙ².  (4)

In any direction, Dₙ → −4Δₙ/z² at large |z|, so F → −½Tr Π² → c/z⁴. For |z| > Ω_max, (3) is a convergent power series in 1/z² that starts with this term.

**A family of contours with the same integral**

F is analytic in the upper half-plane and in the disc |z| < Δ_min, and it falls as z⁻⁴. Cauchy's theorem on the sector between the imaginary axis and a ray at angle φ, 0 < φ ≤ π/2, with no contribution from the arc at infinity, gives ∫_ray F dz = i∫₀^∞F(iω)dω = 2πi E_c. Put z = e^(u+iφ), dz = z du, and take the imaginary part:

E_c = ∫ du G_φ(u),  G_φ(u) = (1/2π) Im[zF(z)],  −∞ < u < ∞.  (5)

Every ray gives the exact energy, so φ changes only the difficulty of the quadrature. To continue G_φ to complex u, write the imaginary part as a difference, using F(z*) = F(z)*:

G_φ(u) = (1/4πi)[ e^(u+iφ)F(e^(u+iφ)) − e^(u−iφ)F(e^(u−iφ)) ].

The first term is analytic while its argument stays in the upper half-plane, 0 < Im u + φ < π, the second while its argument stays in the lower one, −π < Im u − φ < 0. For φ ≤ π/2 both hold in the strip |Im u| < φ. A singularity at energy t sits at u = ln t ± iφ. Its distance from the contour is φ whatever t is: in the logarithmic variable a valence excitation and a core excitation are equally far away. The largest distance, π/2, belongs to the imaginary axis.

**From the distance to the error**

Take the trapezoid rule with step h and offset u₀, P(u₀) = h Σⱼ G(u₀+jh). It is periodic in u₀ with period h, so it has a Fourier series in e^(iκₖu₀) with κₖ = 2πk/h. The coefficient is (1/h)∫₀^h P(u)e^(−iκₖu)du. Inserting the sum, the factor e^(−iκₖu) has the same form in every cell and the cells join into the whole line:

h Σⱼ G(u₀+jh) = Σₖ Ĝ(κₖ) e^(iκₖu₀),  Ĝ(κ) = ∫ du G(u) e^(−iκu).  (6)

This is Poisson summation. The term k = 0 is the exact integral; the others are the error. If G is analytic in the strip −d ≤ Im u ≤ 0, integrable along its lines and vanishing at its far ends, the integral for κ > 0 can be moved down to that line, where |e^(−iκu)| = e^(−κd). The leading error is therefore of order e^(−2πd/h), and d can be taken up to the distance of the nearest singularity. This is the mechanism in general form.

For the RPA integrand Ĝ is known in closed form. On the imaginary axis G = ωF(iω)/2π and du = dω/ω, so Ĝ_π/2(κ) = (1/2π)∫₀^∞ ω^(−iκ)F(iω)dω. One integral is needed. With ω = te^v and s = 1 − iκ,

∫₀^∞ dω ω^(−iκ)/(t²+ω²) = t^(s−2) ∫ dv e^(−iκv) e^v/(1+e^(2v)) = t^(s−2) J,  J = ∫ dv e^(−iκv)/(2cosh v).

Integrate the integrand of J around the rectangle of height π. On the upper side cosh(v+iπ) = −cosh v and the exponential gains e^(κπ); the side is run backwards, so it contributes +e^(κπ)J. The enclosed pole at v = iπ/2 has residue e^(κπ/2)/(2 sinh(iπ/2)) = e^(κπ/2)/(2i). So J(1+e^(κπ)) = πe^(κπ/2), and J = π/(2cosh(πκ/2)).

The pole term of (3) contributes −4ΔₙKₙₙΔₙ^(s−2)J = 2J(−2KₙₙΔₙ^(s−1)). The logarithm is a continuous row of such poles, ln((Ω²+ω²)/(Δ²+ω²)) = ∫_Δ^Ω 2t dt/(t²+ω²), and contributes 2J∫_Δ^Ω t^(s−1)dt = 2J(Ωˢ−Δˢ)/s. Since 2J/2π = 1/(2cosh(πκ/2)),

Ĝ_π/2(κ) = S(κ)/(2cosh(πκ/2)),  S(κ) = Σₙ[(Ωₙˢ−Δₙˢ)/s − 2KₙₙΔₙ^(s−1)].  (7)

At κ = 0 this is the plasmon formula,

E_c = ½ Σₙ(Ωₙ − Δₙ − 2Kₙₙ),  (8)

which serves as the exact reference for every error below.

For a general ray define H(κ) = ∫du e^(−iκu) zF(z). Because z^(−iκ) = e^(−iκu)e^(κφ), H = e^(−κφ)∫_ray z^(−iκ)F dz. The factor z^(−iκ) is analytic and bounded in the sector, so the ray can again be turned to the imaginary axis, where z^(−iκ) = ω^(−iκ)e^(κπ/2) and dz = i dω. This gives H(κ) = 2πi e^(κ(π/2−φ))Ĝ_π/2(κ). The transform of the complex conjugate of zF is H(−κ)* = −2πi e^(−κ(π/2−φ))Ĝ_π/2(κ), where Ĝ(−κ)* = Ĝ(κ) because G is real. Then Ĝ_φ = [H(κ) − H(−κ)*]/(4πi) = cosh(κ(π/2−φ))Ĝ_π/2(κ). The terms k and −k of (6) are complex conjugates, so the error of the infinite grid is exactly

δE = Re Σ_(k≥1) S(κₖ) e^(iκₖu₀) cosh(κₖ(π/2−φ))/cosh(κₖπ/2).  (9)

The ratio of hyperbolic cosines equals e^(−κφ)(1+e^(−κ(π−2φ)))/(1+e^(−κπ)), which is at most 2e^(−κφ). In S, |∫_Δ^Ω t^(−iκ)dt| ≤ Ω−Δ and |Δ^(−iκ)| = 1. Summing the geometric series,

|δE| ≤ 2Aq/(1−q),  q = e^(−2πφ/h),  A = Σₙ(Ωₙ − Δₙ + 2Kₙₙ).  (10)

The spectrum enters only the amplitude; the exponent contains the angle alone. On the imaginary axis q = e^(−π²/h), so a step near 1 in ln ω, a factor e between neighbouring frequencies, already gives q of order 10⁻⁴. The amplitude A is only a bound: it adds upper limits on the moduli of all terms of S. It ignores the opposite sign of poles and cuts, which at κ = 0 leaves only S(0) = 2E_c, and the phases t^(−iκ), which at κ ≠ 0 differ along each cut and from mode to mode.

**Where the logarithmic grid can stop**

On the imaginary axis let the first node be r_min and the last node at least r_max. The dropped nodes on the left lie at r_min e^(−jh), j ≥ 1, and with |F| ≤ |F(0)| they sum to at most

(r_min|F(0)|/2π) · h/(e^h − 1) < r_min|F(0)|/2π.  (11)

On the right, (4) gives |G| ≤ |c|/(2πω³), and the dropped nodes sum to at most

(|c|/(2πr_max³)) · h/(e^(3h) − 1) < |c|/(6πr_max³).  (12)

Both dropped pieces are negative, so dropping them raises the computed energy. On other rays the leading behaviour is Im[zF] ≈ r sin φ F(0) at small r and −c sin 3φ/r³ at large r, so to leading order the same ends suffice. For a target ε, give 0.4ε to (10) and 0.25ε to each end:

h = 2πφ/ln(1 + 2A/0.4ε),  r_min = 0.5πε/|F(0)|,  r_max = (|c|/1.5πε)^(1/3),  N ≈ ln(r_max/r_min)/h + 1.  (13)

N is proportional to 1/φ. At φ = π/2 it is a product of two logarithms, growing as ln²(1/ε). The spectrum enters only through the logarithms of F(0), A and c. F(0), A and c grow in proportion to the size of a large system if its gap stays open, so a target per electron leaves the ratios in (13) unchanged.

**Gauss–Legendre on the imaginary axis**

The logarithmic grid spends many nodes on the smooth ends. The map ω = ω₀(1+x)/(1−x), dω = 2ω₀dx/(1−x)², brings both ends to finite points:

E_c = ∫₋₁¹ f(x)dx,  f(x) = (1/2π) F(iω(x)) · 2ω₀/(1−x)².

At x = −1, ω = 0 and F is analytic. At x = 1, 1/ω = (1−x)/(ω₀(1+x)) and F is a power series in 1/ω² starting at ω⁻⁴, so f is analytic with a double zero.

For a polynomial rule the distance is measured by ellipses. Put x = (ξ+1/ξ)/2. Then x ∓ 1 = (ξ∓1)²/(2ξ), and on the circle |ξ| = ρ > 1

|x−1| + |x+1| = (|ξ−1|² + |ξ+1|²)/(2ρ) = ρ + 1/ρ,

an ellipse with foci ±1 and semi-major axis a = (ρ+1/ρ)/2, so that ρ = a + √(a²−1). If f is analytic in this ellipse and bounded by M, then f(x(ξ)) is analytic in the annulus 1/ρ < |ξ| < ρ and symmetric under ξ → 1/ξ. Its Laurent coefficients obey bₖ = b₋ₖ and, by Cauchy's estimate on the outer circle, |bₖ| ≤ Mρ^(−k). The Chebyshev polynomials are Tₖ = (ξᵏ+ξ^(−k))/2, so f = b₀ + Σ 2bₖTₖ.

The N-point Gauss rule has its nodes at the zeros of the Legendre polynomial P_N and weights that integrate degree N−1 exactly. A polynomial of degree 2N−1 is p₁P_N + p₂ with p₁, p₂ of degree below N. The first part integrates to zero by orthogonality and vanishes at the nodes, so the rule is exact to degree 2N−1. Applied to the square of a Lagrange basis polynomial (degree 2N−2) it shows that each weight is positive, and applied to 1 that the weights sum to 2. Only k ≥ 2N contribute to the error, and since |Tₖ| ≤ 1 the integral and the sum of Tₖ are each at most 2 in size:

|error| ≤ Σ_(k≥2N) 2Mρ^(−k)·4 = 8Mρ^(−2N)/(1 − 1/ρ).  (14)

This holds for every ellipse free of singularities. M diverges as the ellipse reaches a pole, so the limiting ρ fixes the rate and not the prefactor.

The singularities of F(iω) are at ω = ±it, Δ_min ≤ t ≤ Ω_max. The inverse map x = (ω−ω₀)/(ω+ω₀) sends them to |x| = 1, since |it−ω₀| = |it+ω₀|. From x+1 = 2ω/(ω+ω₀) and x−1 = −2ω₀/(ω+ω₀), a = (t+ω₀)/√(t²+ω₀²) and a²−1 = 2tω₀/(t²+ω₀²), so

ρ(t) = (t + ω₀ + √(2tω₀))/√(t²+ω₀²).  (15)

With τ = t/ω₀, a²−1 = 2/(τ+1/τ). This is symmetric under τ → 1/τ and largest at τ = 1, where ρ = 1+√2. The smallest ρ comes from one of the two ends of the spectrum. Raising ω₀ worsens the lower end and improves the upper one, so the smaller of the two values is largest when they are equal, at ω₀ = √(Δ_minΩ_max), where τ = R^(−½) with R = Ω_max/Δ_min. Since sinh(ln ρ) = √(a²−1) = √(2τ/(1+τ²)), leading order in τ gives

ln ρ ≈ √2 R^(−¼),  N ≈ ln(|E_c|/ε)/(2 ln ρ).  (16)

The rate is derived; the use of |E_c| as prefactor is a guess at the amplitude. One square root in R^(¼) comes from the geometric mean, the other from the shape of the ellipses, which hug the interval at its ends, where the nodes crowd together and where the map puts the extreme singularities.

The bound (14) does not say that the rate is attained. A single mode shows that it is. Take Δ = 1 eV and K = 0.75 eV, so Ω² = Δ² + 4ΔK = 4 eV², Ω = 2 eV and E_c = ½(2 − 1 − 1.5) = −0.25 eV, with ω₀ = 10 eV. Formula (15) at t = Δ gives (11 + √20)/√101 = 1.5395. If a conjugate pair of singularities at ξ, ξ* dominates, the error has the form e_N ≈ Re(Cξ^(−2N)). Such a sequence obeys e_(N+1) = αe_N − βe_(N−1), with β the product of the two ratios ξ⁻² and ξ*⁻², β = ρ⁻⁴. A least-squares fit of α and β to the computed errors for N = 14 to 28, each equation normalized, gives ρ = 1.5379, 0.1 % below the formula.

On the imaginary axis, the number of points is now tied to the target error and the spectral range, for both the logarithmic trapezoid grid and the mapped Gauss–Legendre rule. What remains is the corresponding count for the real axis, the numerical test on H₄, and the limits within which ten to twenty points hold.
